\section*{Temperature Rise of a Two-Dimensional Channel Cooled Through Its Interface}

\section{Problem}

A single-layer transistor channel lies on an oxide. Its current dissipates a power density $p=1$ mW/$\mu$m$^2$, measured per unit plan area. Heat passes from the channel into the oxide through an interface of thermal conductance $G=15$ MW/(m$^2$ K), defined as the heat flux divided by the temperature jump across the interface.

(a) How much hotter than the oxide surface is the channel in steady state?

(b) The channel is 1 $\mu$m long and 1 $\mu$m wide, with metal contacts at its two ends. Its thickness is $t_s=0.65$ nm and its in-plane thermal conductivity is $k_s=30$ W/(m K). How much do cold contacts change the answer to (a)?

(c) The oxide is 90 nm thick and rests on silicon, whose temperature far from the channel is 300 K. What is the temperature at the middle of the channel?

In (a) and (b) the oxide surface is held at a fixed, uniform temperature, and $\Delta T$ is measured from it. Part (c) removes that restriction. The power density is uniform unless stated otherwise, and heat leaving through the top face is neglected until its size is estimated below.

\section{First estimate by scaling}

A channel of length $L$ can lose heat downwards or sideways. If its temperature rise is $\Delta T$, the downward flux per unit area is of order $G\Delta T$. The sideways route carries a heat current per unit width of order $k_st_s\Delta T/L$. Spread over the length $L$, this is a loss per unit area of order $k_st_s\Delta T/L^2$. The ratio of the two is
\begin{equation}
\frac{\text{sideways}}{\text{downwards}}\sim\frac{k_st_s}{GL^2}
=\frac{30\times0.65\times10^{-9}}{15\times10^{6}\times(10^{-6})^2}
\approx1.3\times10^{-3}.
\label{eq:ratio}
\end{equation}
The downward route dominates, so the power generated must be of order $G\Delta T$:
\begin{equation}
\Delta T\sim\frac{p}{G}\sim\frac{10^{9}\ \mathrm{W/m^2}}{10^{7}\ \mathrm{W/(m^2\,K)}}=100\ \mathrm{K}.
\end{equation}
Here $G$ has been rounded to a power of ten. The estimate leaves open the numerical prefactor and the effect of the contacts on the temperature profile.

The oxide can be judged in the same way. A layer of thickness $d$ and conductivity $k_{ox}$ has conductance $k_{ox}/d$ per unit area. It equals $G$ when $d=k_{ox}/G$. With $k_{ox}=1.4$ W/(m K) this thickness is 93 nm, almost that of the actual oxide. The rise within the oxide should therefore be about as large as the jump at the interface.

\section{Solution}

\subsection{The jump at the interface}

Let $c$ be the heat capacity of the channel per unit area. Far from the contacts the temperature is uniform along the channel, and energy conservation for one unit of area reads
\begin{equation}
c\,\frac{d\Delta T}{dt}=p-G\Delta T.
\label{eq:balance}
\end{equation}
The first term on the right is the heat generated; the second, with its minus sign, is the heat lost. In steady state the left side vanishes, so
\begin{equation}
\Delta T=\frac{p}{G}.
\label{eq:main}
\end{equation}
The prefactor is one because $G$ is defined by the ratio of flux to jump. The conversion of units is
\begin{equation}
1\ \frac{\mathrm{mW}}{\mu\mathrm{m}^2}
=\frac{10^{-3}\ \mathrm{W}}{10^{-12}\ \mathrm{m^2}}
=10^{9}\ \frac{\mathrm{W}}{\mathrm{m^2}},
\end{equation}
and hence
\begin{equation}
\Delta T=\frac{10^{9}}{15\times10^{6}}\ \mathrm{K}=66.7\ \mathrm{K}\approx67\ \mathrm{K}.
\end{equation}
This answers (a). The channel area does not appear: at fixed power density, a larger area generates more heat and passes more heat in the same proportion.

To see how the steady state is reached, put $y=\Delta T-p/G$. Equation \eqref{eq:balance} becomes $dy/dt=-(G/c)y$, with solution $y(t)=y(0)e^{-Gt/c}$. If the power is switched on at $t=0$ with $\Delta T=0$, then $y(0)=-p/G$ and
\begin{equation}
\Delta T(t)=\frac{p}{G}\left(1-e^{-t/\tau}\right),\qquad \tau=\frac{c}{G}.
\end{equation}
For $c=1.2$ mJ/(m$^2$ K), $\tau=80$ ps. This is the time constant of the sheet above a fixed oxide surface. It does not describe the warming of the oxide, which has a heat capacity of its own.

\subsection{Cold contacts}

Let $x$ run along the channel from $-L/2$ to $L/2$. By Fourier's law the heat current per unit width is $-k_st_s\,d\Delta T/dx$. A strip of length $dx$ receives a net sideways heat current equal to what enters minus what leaves, namely $k_st_s(d^2\Delta T/dx^2)\,dx$. Adding generation and downward loss, and dividing by $dx$, gives
\begin{equation}
k_st_s\frac{d^2\Delta T}{dx^2}-G\Delta T+p=0.
\label{eq:fin}
\end{equation}
The contacts are taken to be at the temperature of the oxide surface, so $\Delta T(\pm L/2)=0$.

Again put $y=\Delta T-p/G$. The constant terms cancel, leaving
\begin{equation}
\frac{d^2y}{dx^2}=\frac{y}{\lambda^2},\qquad
\lambda=\sqrt{\frac{k_st_s}{G}}.
\end{equation}
The length $\lambda$ is called the healing length. The problem is symmetric about $x=0$, so the solution is $y=A\cosh(x/\lambda)$. The contact condition requires $A\cosh(L/2\lambda)=-p/G$. Therefore
\begin{equation}
\Delta T(x)=\frac{p}{G}\left[1-\frac{\cosh(x/\lambda)}{\cosh(L/2\lambda)}\right].
\label{eq:profile}
\end{equation}
At the centre $\cosh 0=1$, and with $u=L/2\lambda$,
\begin{equation}
\Delta T(0)=\frac{p}{G}\left(1-\frac{1}{\cosh u}\right).
\end{equation}
For the mean, the integral of $\cosh(x/\lambda)$ from $-L/2$ to $L/2$ is $2\lambda\sinh u$. Dividing by $L\cosh u$ gives
\begin{equation}
\overline{\Delta T}=\frac{p}{G}\left(1-\frac{2\lambda}{L}\tanh u\right)
=\frac{p}{G}\left(1-\frac{\tanh u}{u}\right).
\label{eq:mean}
\end{equation}

The numbers give $\lambda=36.1$ nm and $u=500/36.1\approx13.9$. At the centre the correction $1/\cosh u$ is about two parts in a million, and the rise remains 66.7 K. In the mean, $\tanh u$ is practically one and the reduction is $2\lambda/L=7.2\%$ of $p/G$, giving $\overline{\Delta T}=61.9$ K. This answers (b). A finite-difference solution of \eqref{eq:fin} with 2000 intervals agrees with the centre and mean formulas to within one part in $10^4$. The 7.2\% assumes perfectly cold contacts and Fourier conduction over the distance $\lambda$. In a real sheet the phonon mean free path is some tens of nanometres, comparable to $\lambda$, and $k_s/\lambda\approx0.8$ GW/(m$^2$ K) is of the order of the largest conductance that freely travelling phonons can provide. The true reduction of the mean is therefore smaller than 7.2\%; the value at the centre is not affected.

The opposite limit is a channel much shorter than $\lambda$. For small $u$, $1-1/\cosh u\approx u^2/2$ and $1-\tanh u/u\approx u^2/3$. Since $u^2=GL^2/(4k_st_s)$,
\begin{equation}
\Delta T(0)\approx\frac{pL^2}{8k_st_s},\qquad
\overline{\Delta T}\approx\frac{pL^2}{12k_st_s}.
\end{equation}
The interface conductance has cancelled: the heat now leaves through the contacts. Equation \eqref{eq:main} then fails even though the interface is unchanged. This limit assumes that Fourier's law still holds in the sheet and that the contacts stay cold.

\subsection{The layers below}

For (c), the temperature rises along the heat path are added, from the distant silicon up to the channel. The oxide is thin compared with the channel width, so near the centre the flux through it is close to $p$ and directed downwards. Fourier's law gives
\begin{equation}
\Delta T_{ox}=\frac{pd}{k_{ox}}
=\frac{10^{9}\times90\times10^{-9}}{1.4}\ \mathrm{K}=64.3\ \mathrm{K}.
\end{equation}
The interface between oxide and silicon has a conductance $G_2$ of roughly 200 MW/(m$^2$ K), which adds
\begin{equation}
\Delta T_2=\frac{p}{G_2}=\frac{10^9}{200\times10^6}\ \mathrm{K}=5.0\ \mathrm{K}.
\end{equation}

In the silicon the heat spreads in all downward directions. A point source of power $Q$ on the surface of a half-space sends the flux $Q/(2\pi r^2)$ through a hemisphere of radius $r$. Setting this equal to $-k_{Si}\,dT/dr$ and integrating from infinity gives a rise $Q/(2\pi k_{Si}r)$. Replace the square channel by a disc of equal area, with radius $a=\sqrt{L^2/\pi}=0.564$ $\mu$m. A ring of the disc supplies $Q=p\,2\pi r\,dr$, so the rise at the centre is
\begin{equation}
\Delta T_{Si}=\int_0^a\frac{p\,2\pi r\,dr}{2\pi k_{Si}r}
=\frac{pa}{k_{Si}}
=\frac{10^9\times0.564\times10^{-6}}{140}\ \mathrm{K}=4.0\ \mathrm{K},
\label{eq:disc}
\end{equation}
with $k_{Si}=140$ W/(m K). Integration over the square itself also gives 4.0 K.

The layers below the channel interface contribute 73.3 K in total. A calculation for the disc that lets heat spread sideways in both oxide and silicon gives 73.2 K, so treating the oxide flux as vertical is adequate at the centre. Adding the interface jump,
\begin{equation}
\Delta T_{tot}=66.7+64.3+5.0+4.0=140\ \mathrm{K},
\end{equation}
and the middle of the channel is at about 440 K. This answers (c).

\section{Comparison of estimate and solution}

The scaling estimate of 100 K and the solution of 67 K differ because $G$ was rounded from 15 to 10 MW/(m$^2$ K). The form $p/G$ is the same in both, and the unknown prefactor turned out to be one.

The contacts are more instructive. The ratio in \eqref{eq:ratio} is $\lambda^2/L^2\approx0.13\%$, whereas the mean rise falls by 7.2\%. The scaling argument assumed that the temperature varies smoothly over the whole length $L$. Equation \eqref{eq:profile} shows instead that it changes over the much shorter distance $\lambda$ near each contact. The gradient there is of order $\Delta T/\lambda$, not $\Delta T/L$, and two strips of width about $\lambda$ are cooled. Their share of the channel is $2\lambda/L$, which is proportional to the square root of the ratio in \eqref{eq:ratio}. The estimate identified the dominant route correctly but understated the correction to the mean.

The estimate for the oxide was sound: 64 K in the oxide against 67 K at the interface. An answer of 67 K is therefore the channel's rise above the oxide surface, and less than half of its rise above the distant silicon.

\section{What the model leaves out}

\subsection{Contacts on the real stack}

In (b) the oxide surface was fixed. A rough way to include its warming is to replace $G$ by the conductance of the whole stack, $p/\Delta T_{tot}=7.14$ MW/(m$^2$ K). The healing length becomes 52 nm, and the mean rise is 10\% below 140 K. This is an estimate, since it treats each vertical column as independent although heat can spread sideways in an oxide thicker than this healing length. Heat that spreads outwards through the oxide beneath the channel's edges lowers the mean further, so 10\% understates the reduction: when the sheet and the layers below are solved together with cold contacts, the mean rise lies about 14 to 15\% below 140 K, while the centre stays within 1 K of it. Contacts that warm up cool the channel less: in \eqref{eq:fin}, a contact rise $T_c$ replaces the amplitude $p/G$ of the dip by $p/G-T_c$.

\subsection{Uneven Joule heating}

Suppose the drain voltage is $V_D=5$ V, all of it dropped along the channel. A power of 1 mW then requires a current $I=200$ $\mu$A. Let $V(s)$ be the channel potential at distance $s$ from the source, $C$ the gate capacitance per area and $V_{ov}$ the gate voltage above threshold. In the gradual-channel model with constant mobility $\mu$, the mobile charge per area is $C(V_{ov}-V)$, and for a channel of width $W$
\begin{equation}
I=W\mu C(V_{ov}-V)\frac{dV}{ds}.
\end{equation}
The current is the same at every $s$. Integrating from source to drain gives $IL=W\mu C(V_{ov}V_D-V_D^2/2)$. The local power density is $(I/W)\,dV/ds$ and its mean is $IV_D/(WL)$, so
\begin{equation}
\frac{p(s)}{\bar p}=\frac{L}{V_D}\frac{dV}{ds}
=\frac{V_{ov}-V_D/2}{V_{ov}-V(s)}.
\end{equation}
For a source carrier density of $10^{13}$ cm$^{-2}$ on this oxide, $V_{ov}=41.8$ V. The ratio runs from $39.3/41.8=0.94$ at the source to $39.3/36.8=1.07$ at the drain. At an interior maximum of $\Delta T$ the second derivative in \eqref{eq:fin} is not positive, so $G\Delta T\le p(s)$ there. With a fixed oxide surface and cold contacts, the jump therefore nowhere exceeds the value set by the drain-end power, 71 K. This figure belongs to the constant-mobility model. Velocity saturation raises the field at the drain, and a mobility that falls with temperature shifts power from the cool ends to the hot interior; at this operating point either effect can carry the jump above 71 K, by up to a few kelvin.

\subsection{Heat leaving through the top}

A black top face at 440 K facing surroundings at 300 K would radiate a net fraction $1.7\times10^{-6}$ of the dissipated power. For still air, treat the channel as a disc at uniform temperature on an insulating plane. The flux that keeps such a disc isothermal is $q(r)=Q/(2\pi a\sqrt{a^2-r^2})$. Using the point-source result as in \eqref{eq:disc}, the rise at its centre is
\begin{equation}
\Delta T=\int_0^a\frac{q(r)\,2\pi r\,dr}{2\pi k_{air}r}
=\frac{Q}{2\pi ak_{air}}\int_0^a\frac{dr}{\sqrt{a^2-r^2}}
=\frac{Q}{4k_{air}a},
\end{equation}
because the last integral is $\pi/2$. Numerical integration at $r/a=0.25$, 0.5 and 0.8 gives the same rise to within one part in $10^5$. With $k_{air}=0.03$ W/(m K) and a rise of 140 K, $Q=4k_{air}a\Delta T$ is about 1\% of the dissipated power. The oxide around the channel is cooler than the channel and is not an insulating plane, so it draws extra heat through the air, and the estimate gives only the order of magnitude. Working the other way, the mean free path in air, about 70 nm, is not negligible beside $a$, and the rate at which molecules strike the surface limits the conductance to about $10^5$ W/(m$^2$ K), which caps the loss below about 2\%. This is small beside the effect of the uncertainty in $G$ considered below.

\subsection{Relation to a real device}

The parameters are rough values for single-layer MoS$_2$ on a silicon wafer with 90 nm of SiO$_2$, used as a back gate. The operating point implies a mobility of 27 cm$^2$/(V s) and a drift velocity of $1.4\times10^6$ cm/s at the drain. The gate field is 4.6 MV/cm, about half of a rough breakdown field of 10 MV/cm. The large gate voltage follows from the thick oxide and the high carrier density. Of the assumptions examined here, the one with the largest effect is the fixed oxide surface: removing it moves the rise from 67 K to 140 K. For the temperature at the middle of the channel, the next largest uncertainty examined here is $G$ itself. With everything else held fixed, $G=10$ MW/(m$^2$ K) gives a jump of 100 K and a total rise of 173 K, while $G=20$ MW/(m$^2$ K) gives 50 K and 123 K. The changes of conductivity and interface conductance with temperature, the resistance of the package and heating by neighbouring devices have not been included. The figure of 440 K is thus a model estimate for one isolated device. The numerical output lists the values used.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (material values are rough)
Power density: 1.000 mW/um^2
Power density in SI: 1.000e+09 W/m^2
Interface conductance: 15.0 MW/(m^2 K)
Channel length and width: 1.00 um
Base temperature: 300 K
Sheet thickness: 0.65 nm
Sheet thermal conductivity: 30.0 W/(m K)
Areal heat capacity: 1.20 mJ/(m^2 K)
Oxide thickness: 90 nm
Oxide thermal conductivity: 1.40 W/(m K)
Oxide-silicon conductance: 200 MW/(m^2 K)
Silicon thermal conductivity: 140 W/(m K)
Air thermal conductivity: 0.030 W/(m K)
Drain voltage: 5.0 V
Source carrier density: 1.00e+13 cm^-2
Oxide relative permittivity: 3.9
Rough oxide breakdown field: 10 MV/cm
MAIN RESULT
Interface temperature jump: 66.67 K
Time constant, fixed oxide surface: 80.0 ps
Jump for G = 10 MW/(m^2 K): 100.0 K
Jump for G = 20 MW/(m^2 K): 50.0 K
HEAT PATH BELOW THE INTERFACE
Equivalent oxide thickness: 93.3 nm
Equal-area disc radius: 0.564 um
Oxide rise: 64.29 K
Oxide-silicon interface rise: 5.00 K
Silicon spreading rise, disc: 4.03 K
Silicon spreading rise, square: 4.01 K
Sum below channel interface: 73.32 K
Layered calculation of that sum: 73.16 K
Total channel rise: 140.0 K
Channel temperature: 440.0 K
COLD CONTACTS
Healing length, interface only: 36.1 nm
Centre rise, interface only: 66.67 K
Mean rise, interface only: 61.86 K
Mean reduction, interface only: 7.2 %
Stack conductance: 7.14 MW/(m^2 K)
Healing length, whole stack: 52.2 nm
Mean reduction, whole stack: 10.4 %
ELECTRICAL OPERATING POINT
Total power: 1.000 mW
Drain current: 200.0 uA
Gate overdrive: 41.8 V
Gate oxide field: 4.64 MV/cm
Mean channel field: 0.050 MV/cm
Implied mobility: 26.6 cm^2/(V s)
Drift velocity at drain: 1.42e+06 cm/s
Local/mean power at source: 0.940
Local/mean power at drain: 1.068
Local jump from drain-end power: 71.2 K
TOP-FACE LOSSES
Radiation / dissipated power: 1.67e-06
Air conduction / dissipated power: 0.95 %
\end{verbatim}
